# Why oxygen control roughens and cation control flattens a displacement-reaction front

**Q:** I press cobalt against Cu2O at 1273 K. CoO and copper form between them. Where does the new CoO appear, and what sets its rate?

**A:** Write the reaction as M + NO → MO + N, where NO means the oxide of metal N and N means the metal released per oxygen, here two copper atoms. The layers are M | MO | N | NO. Suppose that only cations move through MO, with electrons keeping pace easily. Cations from M then meet oxygen coming through N, and new oxide forms at the MO/N front.

Let $a$ be the oxygen activity. With local equilibrium in MO, $\mu_M+\mu_O$ is constant, so $\nabla\mu_M=-k_BT\,\nabla\ln a$. The cation flux is

$$\mathbf j=-\frac{CD_M}{k_BT}\nabla\mu_M=CD_M\nabla\ln a=\nabla P,\qquad P(a)=\int_{a_0}^{a}CD_M\,d\ln a' .$$

Here $C$ is the cation density, $D_M$ the cation diffusivity (correlation factor set to one), and $a_0$ the activity at M/MO.

Dissolved oxygen in N is dilute, with concentration proportional to $a$. Its flux is $-\nabla Q$, where $Q=Ka$ and $K$ is the permeability. If diffusion is fast compared with front motion, $\nabla^2P=\nabla^2Q=0$.

For flat layers of thickness $h$ (oxide) and $b$ (metal), equal arrival of cations and oxygen gives

$$G=\frac{P(a_i)}{h}=\frac{K(a_1-a_i)}{b},$$

with $a_i$ the activity at the front and $a_1$ that at N/NO. With $\Omega$ the volume of MO per oxygen, the front advances at $V=\Omega G$. Layers grown from zero thickness keep the ratio $w=h/b$ of the product volumes per oxygen. Hence $a_i$ stays constant, and $h\,dh/dt=\Omega P(a_i)$ gives $h^2=2\Omega P(a_i)t$.

**Q:** Now let a small bump of oxide stick out into the metal. Oxygen reaches it sooner, but cations have further to go. Which effect wins?

**A:** Put the front at $y=h+\varepsilon\cos kx$, measured from the lower face of MO. That face neither gains nor loses oxide, so it stays flat in the MO lattice. Hold N/NO flat for the moment, and let N yield freely to the oxide.

Let the front activity change by $\delta a\cos kx$. At the displaced front, the unperturbed potentials have already risen by $G\varepsilon\cos kx$. The extra harmonic fields must therefore supply amplitudes

$$A=P'\delta a-G\varepsilon,\qquad B=K\delta a-G\varepsilon ,$$

where $P'=dP/da$ at $a_i$. These fields vanish at the outer faces, so they vary as $\sinh ky$ in the oxide and $\sinh k(h+b-y)$ in the metal. With $\alpha=\coth kh$ and $\beta=\coth kb$, their upward gradients at the front are $k\alpha A$ and $-k\beta B$. Equal arrival requires

$$k\alpha(P'\delta a-G\varepsilon)=k\beta(G\varepsilon-K\delta a),
\qquad
\delta a=\frac{(\alpha+\beta)G\varepsilon}{\alpha P'+\beta K}.$$

At fixed activity, the bump would receive too much oxygen and too few cations. Its activity therefore rises, which draws more cations and admits less oxygen. Inserting $\delta a$ on the right gives the net flux change:

$$\delta j=k\beta G\varepsilon\,
\frac{\alpha P'+\beta K-(\alpha+\beta)K}{\alpha P'+\beta K}
=k\alpha\beta G\varepsilon\,\frac{P'-K}{\alpha P'+\beta K}.$$

Define $s=P'/K$. Since $\dot\varepsilon=\Omega\delta j$,

$$\frac{\dot\varepsilon}{\varepsilon}=\Omega Gk\,\frac{\alpha\beta(s-1)}{\beta+s\alpha}.$$

The bump grows if $s>1$ and shrinks if $s<1$. The poorer conductor, judged by its response to a small activity change at the front, decides the outcome.

**Q:** I would have said "rate-controlling layer". Your $s$ compares materials and contains no thickness.

**A:** The two ideas can be connected. Measure control by the fractional rise of $G$ per fractional rise of $K$, at fixed thicknesses and fixed $P(a)$. Differentiating the two expressions for $G$ gives

$$d\ln G=d\ln K-\frac{da_i}{a_1-a_i},\qquad da_i=\frac{hG}{P'}\,d\ln G .$$

Because $G/(a_1-a_i)=K/b$, the last term of the first equation is $(hK/bP')\,d\ln G=(w/s)\,d\ln G$. Therefore

$$C_N\equiv\frac{\partial\ln G}{\partial\ln K}=\frac{s}{s+w},\qquad
s=\frac{wC_N}{1-C_N}.$$

Oxygen control means $C_N\to1$ and $s\to\infty$, which is unstable. Cation control means $C_N\to0$ and $s\to0$, which is stable. The border $s=1$ lies at $C_N=1/(1+w)=b/(h+b)$. The front is unstable when the metal's share of control exceeds its share of the product thickness. Half control is the border only when $w=1$.

**Q:** The N/NO front also moves. Could it upset this criterion?

**A:** Give it a ripple $\eta\cos kx$. Its activity is fixed at $a_1$, so the extra field there has amplitude $-G\eta$. With $S=\sinh kb$, the gradients at the lower and upper fronts are

$$j_1=k\alpha A=-k\left(\beta B+\frac{G\eta}{S}\right),\qquad
j_2=-k\left(\frac BS+\beta G\eta\right).$$

The first equation gives $B=-(\alpha A+G\eta/S)/\beta$. Substitute this into $j_2$ and use $\beta^2-1/S^2=1$:

$$j_2=\frac{j_1}{\beta S}-\frac{kG\eta}{\beta}.$$

Eliminating $\delta a$ from $A$ and $B$ gives $A+G\varepsilon=s(B+G\varepsilon)$, and hence

$$j_1=\frac{k\alpha G}{\beta+s\alpha}\left[\beta(s-1)\varepsilon-\frac{s\eta}{S}\right].$$

Subtracting $1/(\beta S)$ times the first row from the second leaves the determinant of this $2\times2$ response unchanged:

$$\det=-\frac{k^2G^2\alpha(s-1)}{\beta+s\alpha}.$$

The ripple velocities are $\Omega j_1$ and $\Omega_{NO}j_2$, where $\Omega_{NO}$ is the volume of NO per oxygen. These positive factors do not change the sign of the determinant.

The coefficient of $\eta$ in $j_2$ is negative, and that of $\varepsilon$ in $j_1$ has the sign of $s-1$. For $s<1$ the determinant is positive and the trace negative, so both modes decay. For $s>1$ the determinant is negative, so one mode grows and one decays. The threshold is still $s=1$ for every $k$, for the instantaneous rates at given thicknesses and without interface energy.

**Q:** What does this predict for my cobalt couple?

**A:** Take rough values: $D_M=2\times10^{-10}$ cm²/s in CoO at the Cu/Cu2O oxygen activity, an oxygen diffusivity of $2\times10^{-5}$ cm²/s in copper, and $2\times10^{-4}$ dissolved oxygen atoms per copper atom. Molar volumes of 11.6 cm³ for CoO and 7.3 cm³ for Cu give $w=11.6/(2\times7.3)=0.795$.

For singly charged cation vacancies, with the positive charge carried by holes, take $D_M\propto a^{1/2}$. Integration gives $P\propto a^{1/2}-a_0^{1/2}$. Let $x=\sqrt{a_i/a_1}$ and $x_0=\sqrt{a_0/a_1}$, with $a_0/a_1=10^{-3}$. The permeabilities, multiplied by $\Omega$, are

$$2D_M=4.00\times10^{-10}\ \text{cm}^2/\text{s},\qquad
\Omega Ka_1=(2\times10^{-5})(2\times10^{-4})\frac{11.6}{7.3}
=6.36\times10^{-9}\ \text{cm}^2/\text{s}.$$

Their ratio is $\rho=0.0629$. The planar balance and $s$ become

$$\rho(x-x_0)=w(1-x^2),\qquad s=\frac{\rho}{2x}.$$

The positive root of this quadratic gives $a_i/a_1=x^2=0.926$ and $s=0.033$. Copper holds only $0.033/(0.033+0.795)=4\%$ of the control, against 56% of the thickness. The model front flattens.

For short waves, $\alpha=\beta=1$. Dividing the ripple rate by $dh/dt=V$ gives

$$\frac{d\ln\varepsilon}{dh}=k\,\frac{s-1}{s+1}.$$

A 2 µm ripple has $k=\pi$ µm⁻¹. While the oxide grows from 10 to 11 µm, its amplitude is multiplied by $e^{-0.937\pi}=0.053$. The first 10 µm take 0.37 h.

**Q:** And if I change only the oxygen permeability of the product metal?

**A:** Make it a thousand times smaller by lowering the oxygen diffusivity. This is a model metal. Now $\rho=62.9$, $a_i/a_1=0.0020$ and $s\approx710$, and the metal holds 99.9% of the control. The same ripple is multiplied by $e^{0.997\pi}=23$ over the same added micrometre. Growth is slower: 10 µm takes 28 h.

The border follows by setting $x=\rho/2$ in the planar balance, which gives $\rho=1.09$. Copper would have to lose permeability by a factor of 17 to reach it. At equal control, $s=w=0.795$, so this couple would still flatten.

**Q:** Why should an unstable front not break up on an atomic scale?

**A:** Interface energy $\gamma$ opposes short waves. A crest of curvature $k^2\varepsilon$ raises the oxide pressure by $\gamma k^2\varepsilon$, and so raises $\mu_M$ at a given oxygen activity. Cations then see an activity lowered by the fraction $\Gamma k^2\varepsilon$, with $\Gamma=\gamma\Omega/k_BT$ and $\Omega$ per formula unit. Thus $A$ acquires $-P'a_i\Gamma k^2\varepsilon$. Repeating the flux balance replaces

$$(s-1)G\quad\text{by}\quad(s-1)G-sKa_i\Gamma k^2 .$$

For $s>1$, growth stops at

$$k_c^2=\frac{(s-1)G}{sKa_i\Gamma}=\frac{s-1}{s}\,\frac{a_1-a_i}{a_i\,b\,\Gamma}.$$

The short-wave rate varies as $k(1-k^2/k_c^2)$; setting its derivative to zero gives the fastest wave at $k_c/\sqrt3$. With $\gamma=1$ J/m², $\Gamma=1.10$ nm. For the slow metal at $b=12.6$ µm, the cut-off wavelength is 33 nm and the fastest 57 nm. These lengths depend on the rough ratio $a_0/a_1$. Standard free energies suggest about $2\times10^{-3}$, which gives $s\approx550$ and wavelengths of 42 and 73 nm. Either way, the 2 µm ripple is far from the fastest. This linear theory gives the onset, not the final interwoven shape.

**Q:** Copper has to get out of the way of the oxide. Is that harmless?

**A:** For waves short compared with the metal thickness, it changes the speed but not the sign. Let the extra pressure on a growing crest be $p$. It acts like the curvature pressure, so for short waves

$$\dot\varepsilon=\frac{\Omega k}{1+s}\left[(s-1)G\varepsilon-sKa_i\frac{\Omega p}{k_BT}\right].$$

If N moves by self-diffusion with diffusivity $D_N$ and atomic volume $v$, the pressure changes its chemical potential by $vp$ over a depth $1/k$. Hence $\dot\varepsilon=D_Nkvp/k_BT$. Eliminating $p$ divides the free-yielding rate by $1+\chi$, where

$$\chi=\frac{s}{1+s}\,\frac{\Omega^2Ka_i}{vD_N}>0 .$$

With a rough $D_N=10^{-9}$ cm²/s for copper, $\chi=0.3$. The flattening exponent falls from 2.94 to about 2.3, so the ripple is reduced to about 0.10 of its height instead of 0.053. For the slow metal, with $D_N$ also taken a thousand times smaller, $\chi=0.02$. For waves comparable with $b$ or longer, the pressure also reaches the N/NO front and shifts $a_1$ there. This argument does not cover that case, and the border may then move away from $s=1$.

**Q:** How far should I trust this for a real couple?

**A:** The transport data are rough, so the factor of 17 is a margin, not a precise prediction. The $D_M$ used is probably on the high side: values of $8\times10^{-11}$ and $5\times10^{-11}$ cm²/s raise the margin to 43 and 69 and the time for 10 µm to 0.9 and 1.5 h. Doubly charged vacancies matter at these low activities; with $D_M\propto a^{1/3}$ and the same value at Cu/Cu2O, the margin falls to about 13, while $s$ for copper hardly changes. Real CoO has grain boundaries. If they doubled its permeability uniformly, with the same activity dependence, the margin would fall to about 9. Gaps at Co/CoO would break the assumed contact and lie outside the model, as do slow interface reactions, mutual solution of the two oxides, and solution of M in N. The last matters near and beyond the border, where the oxygen activity rises steeply into N and dissolved M can precipitate MO ahead of the front.

The quasi-steady assumption is safer. The ratio of front speed times thickness to diffusivity is $2\times10^{-5}$ in copper. In CoO it is $9\times10^{-4}$, using the vacancy diffusivity $D_M/x_v$ with a rough vacancy fraction $x_v=5\times10^{-4}$. Vacancies that move together with holes even out twice as fast, which halves this ratio. For the 2 µm ripple on copper, interface energy adds 6% to the driving term for flattening.

To favour flat layers, choose a product metal that passes oxygen easily and a product oxide that passes cations slowly. Within these assumptions, and for short waves or a freely yielding metal, the requirement is $s<1$ at the front activity set by the couple itself.
